# Why gas-phase LiF dissociates adiabatically into atoms, not ions: a numerical check

```python
# Result under test: gas-phase LiF, followed on its lowest electronic curve,
# separates into atoms, because Delta = I(Li) - A(F) is positive.
# Relative to the atoms the ionic curve is
#     E_ion(R) = Delta - 1/R - alpha/(2 R^4)        (atomic units)
# and it crosses the nearly flat neutral curve near 7 angstrom.
# I: ionisation energy, A: electron affinity, alpha: polarisability of F-,
# R: internuclear distance, V: coupling of the ionic and neutral states.
# Hopping between the adiabatic curves: exp(-2 pi V^2 / (speed * slope)).
import os
for name in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[name] = "1"               # must precede the numpy import
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, cc, mp, fci, ao2mo, lib
from pyscf.fci import cistring

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
ANG = const.physical_constants["Bohr radius"][0] * 1e10
AMU = const.atomic_mass / const.m_e
LI_BASIS = "def2-tzvpp"
SMALL, LARGE = "aug-cc-pvdz", "aug-cc-pvtz"     # basis sets on fluorine


def say(text):
    print(text, flush=True)


def show(label, value, unit="", digits=3):
    say(f"{label}: {value:.{digits}f} {unit}".rstrip())


def coupled_cluster(mf, frozen, triples=True):
    solver = cc.CCSD(mf, frozen=frozen)
    solver.conv_tol = 1e-6
    solver.conv_tol_normt = 1e-4
    solver.kernel()
    assert solver.converged
    return solver.e_tot + (solver.ccsd_t() if triples else 0.0)


def run_scf(method, mol, eri, hcore=None, guess=None, irreps=None):
    mf = method(mol)
    mf._eri = eri                        # integrals are computed only once
    mf.max_cycle = 100
    if hcore is not None:
        mf.get_hcore = lambda *args: hcore
    if irreps is not None:
        mf.irrep_nelec = irreps
    mf.kernel(guess)
    assert mf.converged
    return mf


def atom(symbol, charge, spin, basis):
    """Restricted HF energy and correlated energy, with molecule and SCF."""
    mol = gto.M(atom=symbol, charge=charge, spin=spin, basis=basis, verbose=0)
    eri = mol.intor("int2e", aosym="s8")
    mf = run_scf(scf.ROHF if spin else scf.RHF, mol, eri)
    reference = run_scf(scf.UHF, mol, eri) if spin else mf
    is_li = symbol == "Li"               # triples of Li are negligible
    e_cc = coupled_cluster(reference, None if is_li else 1, not is_li)
    return mf.e_tot, e_cc, mf


def polarisability(mf, field=0.002):
    """Second-order HF energy change in a uniform field."""
    hcore = mf.get_hcore() + field * mf.mol.intor("int1e_r")[2]
    method = scf.ROHF if mf.mol.spin else scf.RHF
    tilted = run_scf(method, mf.mol, mf._eri, hcore, mf.make_rdm1())
    return -2 * (tilted.e_tot - mf.e_tot) / field**2


def lif(distance, **options):
    return gto.M(atom=[["Li", (0, 0, 0)], ["F", (0, 0, distance)]],
                 unit="Bohr", basis={"Li": LI_BASIS, "F": SMALL},
                 verbose=0, **options)


def lif_scf(distance):
    mol = lif(distance)
    return run_scf(scf.RHF, mol, mol.intor("int2e", aosym="s8"))


def transition(mol, eri, bra, ket):
    """Overlap, Hamiltonian and z between nonorthogonal determinants,
    each given as a pair (alpha orbitals, beta orbitals)."""
    s = mol.intor("int1e_ovlp")
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    z = mol.intor("int1e_r")[2]
    overlap, dms = 1.0, []
    for left, right in zip(bra, ket):
        m = left.T @ s @ right
        overlap *= np.linalg.det(m)
        dms.append(right @ np.linalg.inv(m) @ left.T)
    vj, vk = scf.hf.dot_eri_dm(eri, np.array(dms), hermi=0)
    total = dms[0] + dms[1]
    energy = mol.energy_nuc() + np.sum(h * total)
    energy += 0.5 * np.trace((vj[0] + vj[1]) @ total)
    energy -= 0.5 * sum(np.trace(k @ d) for k, d in zip(vk, dms))
    return overlap * np.array([1.0, energy, np.sum(z * total)])


def diabats(distance):
    """HF energies of the ionic and neutral Sigma states, and V."""
    mol = lif(distance, spin=2, symmetry="C2v")
    eri = mol.intor("int2e", aosym="s8")
    neutral = run_scf(scf.ROHF, mol, eri,
                      irreps={"A1": (5, 3), "B1": (1, 1), "B2": (1, 1)})
    orbitals = np.asarray(neutral.mo_coeff)
    core = orbitals[:, neutral.mo_occ == 2]
    singles = orbitals[:, neutral.mo_occ == 1]
    z = mol.intor("int1e_r")[2]
    offset = abs(np.diag(singles.T @ z @ singles) - mol.atom_coord(1)[2])
    on_f, on_li = singles[:, np.argsort(offset)].T
    closed_mol = lif(distance, spin=0, symmetry="C2v")
    ionic = run_scf(scf.RHF, closed_mol, eri,
                    guess=2 * (core @ core.T + np.outer(on_f, on_f)),
                    irreps={"A1": 8, "B1": 2, "B2": 2})
    closed = np.asarray(ionic.mo_coeff)[:, ionic.mo_occ == 2]
    ion = (closed, closed)
    neu = (np.column_stack([core, on_li]), np.column_stack([core, on_f]))
    ii = transition(closed_mol, eri, ion, ion)
    nn = transition(closed_mol, eri, neu, neu)
    mix = np.sqrt(2) * transition(closed_mol, eri, ion, neu)
    assert abs(ii[1] - ionic.e_tot) < 1e-6
    # The mixed-spin determinant is half singlet and half triplet.
    singlet = 2 * nn[1] - neutral.e_tot
    s2 = np.array([[1, mix[0]], [mix[0], 1]])
    h2 = np.array([[ii[1], mix[1]], [mix[1], singlet]])
    z2 = np.array([[ii[2], mix[2]], [mix[2], nn[2]]])

    def splitting(field):
        low, high = eigh(h2 + field * z2, s2, eigvals_only=True)
        return high - low

    f0 = (singlet - ii[1]) / (ii[2] - nn[2])
    best = minimize_scalar(splitting, bounds=(f0 - 0.02, f0 + 0.02),
                           method="bounded", options={"xatol": 1e-9})
    return ionic.e_tot, neutral.e_tot, best.fun / 2


# Nonorthogonal matrix elements against a full determinant expansion.
h4 = gto.M(atom="H 0 0 0; H 0 0 1; H 0 0.3 2.1; H 0 0 3.3",
           basis="sto-3g", verbose=0)
h4_eri = h4.intor("int2e", aosym="s8")
sval, svec = np.linalg.eigh(h4.intor("int1e_ovlp"))
ortho = svec @ np.diag(sval**-0.5) @ svec.T
rng = np.random.default_rng(4)
rot = [np.linalg.qr(rng.normal(size=(4, 2)))[0] for _ in range(4)]
strings = [[i for i in range(4) if int(w) >> i & 1]
           for w in cistring.make_strings(range(4), 2)]
vectors = [np.array([np.linalg.det(u[w]) for w in strings]) for u in rot]
bra_ci = np.outer(vectors[0], vectors[1])
ket_ci = np.outer(vectors[2], vectors[3])
h1 = ortho.T @ scf.hf.get_hcore(h4) @ ortho
h_all = fci.direct_spin1.absorb_h1e(h1, ao2mo.kernel(h4, ortho),
                                   4, (2, 2), 0.5)
h_ket = fci.direct_spin1.contract_2e(h_all, ket_ci, 4, (2, 2))
brute = np.sum(bra_ci * h_ket) + h4.energy_nuc() * np.sum(bra_ci * ket_ci)
direct = transition(h4, h4_eri, [ortho @ u for u in rot[:2]],
                    [ortho @ u for u in rot[2:]])
assert abs(direct[0] - np.sum(bra_ci * ket_ci)) < 1e-9
assert abs(direct[1] - brute) < 1e-8

# Atomic energies and the ionic asymptote.
say("CCSD(T); F aug-cc-pVTZ (small: aug-cc-pVDZ), Li def2-TZVPP")
li, li_ion = atom("Li", 0, 1, LI_BASIS), atom("Li", 1, 0, LI_BASIS)
ionisation = li_ion[1] - li[1]
show("ionisation energy of Li", ionisation * EV, "eV")
fluor = {b: atom("F", 0, 1, b) for b in (SMALL, LARGE)}
fluoride = {b: atom("F", -1, 0, b) for b in (SMALL, LARGE)}
affinity = {b: fluor[b][1] - fluoride[b][1] for b in (SMALL, LARGE)}
alpha = {b: polarisability(fluoride[b][2]) for b in (SMALL, LARGE)}
alpha_li = polarisability(li[2])
delta = ionisation - affinity[LARGE]
delta_small = ionisation - affinity[SMALL]
assert ionisation > affinity[LARGE] > 0


def e_ion(distance, asymptote=delta, polar=alpha[LARGE]):
    return asymptote - 1 / distance - polar / (2 * distance**4)


r_cross = brentq(e_ion, 6, 100)
r_shifted = brentq(lambda r: e_ion(r, delta + 0.1 / EV), 6, 100)
assert 6.5 < r_cross * ANG < 7.6
# F is less polarisable than F-, so this London estimate is generous.
london = 1.5 * alpha_li * alpha[LARGE] * ionisation / r_cross**6
show("electron affinity of F", affinity[LARGE] * EV, "eV")
show("electron affinity of F, small basis", affinity[SMALL] * EV, "eV")
show("Delta, ions above atoms", delta * EV, "eV")
show("Delta", delta, "hartree", 5)
show("Delta, small basis", delta_small * EV, "eV")
show("HF polarisability of F-", alpha[LARGE], "bohr^3", 2)
show("crossing, Coulomb term only", ANG / delta, "angstrom")
show("crossing with induction", r_cross * ANG, "angstrom")
show("crossing with induction", r_cross, "bohr")
show("crossing if Delta is 0.1 eV larger", r_shifted * ANG, "angstrom")
show("induction energy at crossing",
     alpha[LARGE] / (2 * r_cross**4) * EV, "eV", 4)
show("generous London estimate, neutral curve", london * EV, "eV", 5)
for r in (5, 10, 20):
    show(f"ionic curve at {r} angstrom", e_ion(r / ANG) * EV, "eV")

# Molecular HF states test the long-range laws at the crossing distance.
ion_c, neu_c, v_cross = diabats(r_cross)
ion_3, neu_3, v_3 = diabats(3.0 / ANG)
ion_5, neu_5, v_5 = diabats(5.0 / ANG)
attraction = ion_c - li_ion[0] - fluoride[SMALL][0]
law = e_ion(r_cross, 0.0, alpha[SMALL])
neutral_shift = neu_c - li[0] - fluor[SMALL][0]
say("HF tests, small basis")
show("ion attraction at crossing, molecule", attraction * EV, "eV", 4)
show("ion attraction at crossing, formula", law * EV, "eV", 4)
show("neutral curve at crossing", neutral_shift * EV, "eV", 5)
show("ionic minus neutral at 3 angstrom", (ion_3 - neu_3) * EV, "eV")
show("ionic minus neutral at CCSD(T) crossing", (ion_c - neu_c) * EV, "eV")
show("coupling V at 5 angstrom", v_5 * EV, "eV", 4)
show("coupling V at crossing", v_cross * EV, "eV", 4)
show("smallest gap 2V, no spin-orbit", 2 * v_cross * EV, "eV", 4)
assert abs(attraction - law) * EV < 0.02      # small basis-set overlap error
assert abs(neutral_shift) * EV < 0.01
assert ion_3 < neu_3 and ion_c > neu_c        # the two curves do cross
assert v_5 > v_cross > 0

# Correlated ground state at 5 angstrom against the two-state lower root.
atoms_small = li[1] + fluor[SMALL][1]
ground_5 = coupled_cluster(lif_scf(5.0 / ANG), 1) - atoms_small
a_5 = e_ion(5.0 / ANG, delta_small, alpha[SMALL])
model_5 = a_5 / 2 - np.sqrt((a_5 / 2)**2 + v_5**2)
say("Ground state at 5 angstrom, small basis, relative to atoms")
show("CCSD(T) molecule", ground_5 * EV, "eV")
show("ionic formula without coupling", a_5 * EV, "eV")
show("two-state lower root", model_5 * EV, "eV")
# Tolerance: V is uncorrelated and the small basis has superposition error.
assert abs(ground_5 - model_5) * EV < 0.15

# MP2 bond length, then CCSD(T) bond energies, all in the small basis.
lengths = np.array([1.56, 1.62, 1.68]) / ANG
energies = []
for r in lengths:
    mf_scan = lif_scf(r)
    energies.append(mf_scan.e_tot + mp.MP2(mf_scan, frozen=1).kernel()[0])
curve = np.polyfit(lengths, energies, 2)
r_eq = -curve[1] / (2 * curve[0])
assert curve[0] > 0 and lengths[0] < r_eq < lengths[-1]
e_eq = coupled_cluster(lif_scf(r_eq), 1)
d_atoms = atoms_small - e_eq
d_ions = li_ion[1] + fluoride[SMALL][1] - e_eq
say("Bond near equilibrium, small basis")
show("MP2 bond length, three-point parabola", r_eq * ANG, "angstrom")
show("CCSD(T) dissociation energy to atoms", d_atoms * EV, "eV")
show("CCSD(T) dissociation energy to ions", d_ions * EV, "eV")
show("point-charge attraction at bond length", EV / r_eq, "eV")

# Passage through the crossing: formula against time propagation.
masses = lif(r_eq).atom_mass_list(isotope_avg=True)
mu = masses[0] * masses[1] / sum(masses) * AMU
slope = 1 / r_cross**2 + 2 * alpha[LARGE] / r_cross**5


def hop(energy_ev, coupling=v_cross):
    speed = np.sqrt(2 * energy_ev / EV / mu)
    return np.exp(-2 * np.pi * coupling**2 / (speed * slope))


def propagated_hop(energy_ev, steps=12000):
    speed = np.sqrt(2 * energy_ev / EV / mu)
    edges = np.linspace(0.6 * r_cross, 4 * r_cross, steps + 1)
    dt = (edges[1] - edges[0]) / speed
    half = e_ion((edges[1:] + edges[:-1]) / 2) / 2
    omega = np.sqrt(half**2 + v_cross**2)
    cosine, sine = np.cos(omega * dt), np.sin(omega * dt) / omega

    def states(r):
        return np.linalg.eigh([[e_ion(r) / 2, v_cross],
                               [v_cross, -e_ion(r) / 2]])[1]

    a, b = (complex(x) for x in states(edges[0])[:, 0])
    v = float(v_cross)
    for c, s, d in zip(cosine.tolist(), sine.tolist(), half.tolist()):
        a, b = (c * a - 1j * s * (d * a + v * b),
                c * b - 1j * s * (v * a - d * b))
    return abs(states(edges[-1])[:, 1] @ np.array([a, b]))**2


numeric_3, numeric_12 = propagated_hop(3.0), propagated_hop(12.0)
turning = brentq(lambda r: e_ion(r) - 1.0 / EV, r_cross, 200)
temperature = 1200.0
kt = const.k * temperature / const.e
ratio = np.exp(-delta * EV / kt) / 12
say("Passage through the crossing, with the small-basis HF coupling V")
show("reduced mass", mu / AMU, "u")
show("hop probability at 3 eV, formula", hop(3.0))
show("hop probability at 3 eV, propagation", numeric_3)
show("hop probability at 12 eV, formula", hop(12.0))
show("hop probability at 12 eV, propagation", numeric_12)
show("hop probability at 3 eV with V halved", hop(3.0, v_cross / 2))
show("hop probability at 3 eV with V doubled", hop(3.0, v_cross * 2))
show("hop probability at 0.1 eV, formula", hop(0.1))
show("ionic turning point at total energy 1 eV", turning * ANG, "angstrom")
show("temperature", temperature, "K", 0)
show("thermal energy kT", kt, "eV", 4)
say(f"ion-pair to atom-pair equilibrium ratio: {ratio:.1e}")
# Tolerance: the real crossing is curved, the formula assumes straight lines.
assert abs(numeric_3 - hop(3.0)) < 0.04
assert abs(numeric_12 - hop(12.0)) < 0.04
print("done: every assertion held")
```

Output:

```
CCSD(T); F aug-cc-pVTZ (small: aug-cc-pVDZ), Li def2-TZVPP
ionisation energy of Li: 5.373 eV
electron affinity of F: 3.312 eV
electron affinity of F, small basis: 3.226 eV
Delta, ions above atoms: 2.061 eV
Delta: 0.07576 hartree
Delta, small basis: 2.147 eV
HF polarisability of F-: 7.09 bohr^3
crossing, Coulomb term only: 6.985 angstrom
crossing with induction: 6.996 angstrom
crossing with induction: 13.220 bohr
crossing if Delta is 0.1 eV larger: 6.674 angstrom
induction energy at crossing: 0.0032 eV
generous London estimate, neutral curve: 0.00147 eV
ionic curve at 5 angstrom: -0.831 eV
ionic curve at 10 angstrom: 0.621 eV
ionic curve at 20 angstrom: 1.341 eV
HF tests, small basis
ion attraction at crossing, molecule: -2.0613 eV
ion attraction at crossing, formula: -2.0608 eV
neutral curve at crossing: 0.00003 eV
ionic minus neutral at 3 angstrom: -1.130 eV
ionic minus neutral at CCSD(T) crossing: 1.886 eV
coupling V at 5 angstrom: 0.2020 eV
coupling V at crossing: 0.0306 eV
smallest gap 2V, no spin-orbit: 0.0613 eV
Ground state at 5 angstrom, small basis, relative to atoms
CCSD(T) molecule: -0.777 eV
ionic formula without coupling: -0.742 eV
two-state lower root: -0.794 eV
Bond near equilibrium, small basis
MP2 bond length, three-point parabola: 1.593 angstrom
CCSD(T) dissociation energy to atoms: 5.731 eV
CCSD(T) dissociation energy to ions: 7.878 eV
point-charge attraction at bond length: 9.037 eV
Passage through the crossing, with the small-basis HF coupling V
reduced mass: 5.083 u
hop probability at 3 eV, formula: 0.753
hop probability at 3 eV, propagation: 0.753
hop probability at 12 eV, formula: 0.868
hop probability at 12 eV, propagation: 0.868
hop probability at 3 eV with V halved: 0.932
hop probability at 3 eV with V doubled: 0.322
hop probability at 0.1 eV, formula: 0.211
ionic turning point at total energy 1 eV: 13.569 angstrom
temperature: 1200 K
thermal energy kT: 0.1034 eV
ion-pair to atom-pair equilibrium ratio: 1.8e-10
done: every assertion held
```
